# PNO-MP2: pair natural orbitals, the projected residual and the truncation correction

Second-order Møller–Plesset theory (MP2) in localized orbitals has one amplitude matrix for each pair of occupied orbitals, with both indices running over all virtual orbitals. Shortening the virtual list crudely fails. For ethane in the cc-pVDZ basis, keeping about 20 of 49 virtuals per pair recovers 55% of the MP2 correlation energy if they are the lowest canonical ones, but 99.8% if each pair has its own natural orbitals. With pair-specific orbitals, however, the amplitude matrices of different pairs refer to different orbitals, not always equal in number, and cannot be added directly, although the MP2 equations couple them. With Boys-localized occupied orbitals, dropping the coupling loses 6.7 millihartree, or 2.2% of the correlation energy, even with all virtuals kept. The equations below restore the coupling through overlaps between pair spaces, and a correction estimates what truncation discards.

## Orbitals, pair density and PNOs

The reference is a real closed-shell Hartree–Fock determinant; Hartree atomic units are used. The correlated occupied orbitals \(i,j,k\) are localized by an orthogonal rotation, so their Fock matrix \(f_{ik}\) is not diagonal. The frozen core stays canonical and does not couple to them. The virtuals \(a,b\) are canonical, with energies \(\varepsilon_a\) forming the diagonal matrix \(\varepsilon\). Define

\[
K^{ij}_{ab}=(ia|jb),\quad \tilde T=2T-T^T,\quad \langle X,Y\rangle=\sum_{ab}X_{ab}Y_{ab}.
\]

\(T^{ij}_{ab}\) is the amplitude for exciting a spin-up electron \(i\to a\) and a spin-down electron \(j\to b\), so \(T^{ji}=(T^{ij})^T\). The same-spin amplitude is \(T^{ij}_{ab}-T^{ij}_{ba}\). Sums over \(ij\) run over ordered pairs.

Treating localized orbitals as if they were canonical, with energies \(f_{ii}\), gives the semicanonical amplitudes

\[
T^{ij}_{0,ab}=-\frac{K^{ij}_{ab}}{\varepsilon_a+\varepsilon_b-f_{ii}-f_{jj}} .
\]

To find which virtuals a pair uses, take the virtual density of the first-order wavefunction. In spin orbitals it is \(\tfrac12\sum_{IJC}t_{IJ}^{AC}t_{IJ}^{BC}\). For spin-up \(A,B\), the two opposite-spin orderings of \(IJ\) cancel the factor ½, while the same-spin part keeps it:

\[
\gamma^{\uparrow}=\sum_{ij}\left[TT^T+\tfrac12(T-T^T)(T-T^T)^T\right]=\sum_{ij}(2TT^T-TT).
\]

The last form uses \(T^{ji}=(T^{ij})^T\), which makes \(\sum T^TT=\sum TT^T\) and \(\sum T^TT^T=\sum TT\). The latter also turns the result into \(\sum_{ij}\tilde TT^T\). Doubling for the two spins and collecting \(ij\) with \(ji\) gives \(\sum_{i\le j}D^{ij}\), where

\[
D^{ij}=\frac{2}{1+\delta_{ij}}\left(\tilde TT^T+\tilde T^TT\right).
\]

The PNOs are the eigenvectors of \(D^{ij}\) evaluated with \(T_0^{ij}\). Split \(T=B+C\) into symmetric and antisymmetric parts, so that \(\tilde T=B+3C\). Then

\[
\begin{aligned}
\tilde TT^T&=(B+3C)(B-C)=B^2-BC+3CB-3C^2,\\
\tilde T^TT&=(B-3C)(B+C)=B^2+BC-3CB-3C^2,\\
D^{ij}&=\frac{4}{1+\delta_{ij}}\left(BB^T+3CC^T\right),
\end{aligned}
\]

since \(C^2=-CC^T\). The eigenvalues, or occupations, are therefore nonnegative.

Let the columns of \(Q^{ij}=Q^{ji}\) be the PNOs whose occupation exceeds a threshold, with \(P=QQ^T\) and \(Z=1-P\). For a projector of fixed rank, \(\mathrm{Tr}(PD)\) is a sum of occupations with weights between 0 and 1 whose total is the rank. It is largest when the largest occupations have weight 1, so PNOs minimize the discarded occupation \(w=\mathrm{Tr}(ZD)\).

This controls the amplitude loss. For \(X=B\) or \(C\),

\[
\|X-PXP\|^2=\|ZX\|^2+\|PXZ\|^2,\qquad 0\le\|PXZ\|^2\le\|XZ\|^2=\|ZX\|^2 .
\]

Adding the \(B\) part and three times the \(C\) part, with \(\Delta T_0=T_0-PT_0P\), gives

\[
\frac{1+\delta_{ij}}4\,w\le\langle\widetilde{\Delta T_0},\Delta T_0\rangle\le\frac{1+\delta_{ij}}2\,w .
\]

Finally, the PNOs of each pair are rotated among themselves so that \(Q^T\varepsilon Q=\varepsilon^{ij}\) is diagonal. This leaves their span unchanged.

## First derivation: a stationary energy

The first-order wavefunction minimizes the Hylleraas functional \(L=2\langle\Psi_1|V|\Psi_0\rangle+\langle\Psi_1|H_0-E_0|\Psi_1\rangle\), where \(H_0\) is the sum of Fock operators and \(V\) the rest of the Hamiltonian. In canonical occupied orbitals \(p,q\) with energies \(e_p\), a double excitation costs \(\Delta_{ab}=\varepsilon_a+\varepsilon_b-e_p-e_q\). Let \(X_{ab}=2K_{ab}+\Delta_{ab}T_{ab}\). The opposite-spin part of \(L\) is \(\sum\langle T,X\rangle\). Each same-spin part carries ¼ for repeated orderings, and there are two:

\[
L=\sum_{pq}\left[\langle T,X\rangle+\tfrac12\langle T-T^T,X-X^T\rangle\right]=\sum_{pq}\langle 2T-T^T,X\rangle ,
\]

because \(\tfrac12\langle T-T^T,X-X^T\rangle=\langle T,X\rangle-\langle T^T,X\rangle\).

Now rotate to \(\phi_i=\sum_p\phi_pU_{pi}\). Since \(f_{ik}=\sum_pU_{pi}e_pU_{pk}\), the term \(e_pT^{pq}\) becomes \(\sum_kf_{ik}T^{kj}\), and likewise for the second index. Thus

\[
L=\sum_{ij}\langle\tilde T^{ij},K^{ij}+R^{ij}\rangle,
\]
\[
R^{ij}=K^{ij}+\varepsilon T^{ij}+T^{ij}\varepsilon-\sum_k\left(f_{ik}T^{kj}+f_{kj}T^{ik}\right).
\]

Write this as \(R=K+AT\). The linear map \(A\) is symmetric because \(\varepsilon\) and \(f\) are, and it commutes with the tilde operation, which only mixes \(ab\) with \(ba\). Hence \(\sum\langle\tilde X,AY\rangle=\sum\langle\tilde Y,AX\rangle\), and

\[
dL=2\sum_{ij}\langle d\tilde T^{ij},R^{ij}\rangle .
\]

Restrict the amplitudes to \(T^{ij}=Q^{ij}t^{ij}(Q^{ij})^T\) with fixed PNOs. Moving the \(Q\) factors across the inner product gives

\[
dL=2\sum_{ij}\langle d\tilde t^{ij},r^{ij}\rangle,\qquad r^{ij}=(Q^{ij})^TR^{ij}Q^{ij}.
\]

The pairs \(ij\) and \(ji\) contribute equally. The tilde operation multiplies symmetric matrices by 1 and antisymmetric ones by 3, so it is invertible and \(d\tilde t^{ij}\) is arbitrary for \(i\ne j\). For \(i=j\) both \(dt\) and \(r\) are symmetric. Stationarity therefore requires \(r^{ij}=0\). With

\[
S^{ij,kl}=(Q^{ij})^TQ^{kl},\qquad k^{ij}=(Q^{ij})^TK^{ij}Q^{ij},
\]

and \(Q^TQ=1\) within a pair, the projected residual is

\[
\begin{aligned}
r^{ij}={}&k^{ij}+\varepsilon^{ij}t^{ij}+t^{ij}\varepsilon^{ij}\\
&-\sum_k\left[f_{ik}S^{ij,kj}t^{kj}S^{kj,ij}+f_{kj}S^{ij,ik}t^{ik}S^{ik,ij}\right]=0 .
\end{aligned}
\]

The overlap matrices re-express a neighbouring pair's amplitudes in the PNOs of pair \(ij\); whatever lies outside that space is lost. The terms \(k=i\) in the first sum and \(k=j\) in the second have unit overlaps and give \(-(f_{ii}+f_{jj})t^{ij}\). Dividing \(r^{ij}_{ab}\) by \(\varepsilon^{ij}_a+\varepsilon^{ij}_b-f_{ii}-f_{jj}\) and subtracting it from \(t^{ij}_{ab}\) gives an iterative solution, which converges in the example.

**Truncation error.** At the solution \(\sum\langle\tilde t,r\rangle=0\), so \(L=E_{\rm PNO}=\sum\langle\tilde t^{ij},k^{ij}\rangle\). Let \(T\) be the full solution, \(T_P\) the PNO solution and \(\delta=T-T_P\). Since \(R=0\) at \(T\), the linear term in the expansion of \(L\) vanishes:

\[
E_{\rm PNO}-E_{\rm full}=\sum_{ij}\langle\tilde\delta^{ij},A\delta^{ij}\rangle\ge0,
\]

where \(A\delta^{ij}\) denotes the \(ij\) block of \(A\delta\). In canonical orbitals this is a sum of squares weighted by the gaps \(\Delta_{ab}\), which are positive when every virtual lies above every occupied orbital. Lowering the threshold can only add orbitals to a pair space, so it cannot raise the energy.

**Truncation correction.** Let \(A=A_0+A_1\), where \(A_1\) holds the off-diagonal \(f_{ik}\). Without \(A_1\) the functional separates into pairs. Its minimum is at \(T_0\) in the full space and at

\[
t^{ij}_{0,ab}=-\frac{k^{ij}_{ab}}{\varepsilon^{ij}_a+\varepsilon^{ij}_b-f_{ii}-f_{jj}}
\]

in the PNO space. The difference of the two minima is

\[
\Delta E=\sum_{ij}\left[\langle\tilde T_0^{ij},K^{ij}\rangle-\langle\tilde t_0^{ij},k^{ij}\rangle\right]\le0 .
\]

Each term is nonpositive, since a minimum over a subspace cannot lie below the full minimum. The corrected energy is \(E_{\rm PNO}+\Delta E\). It equals the full MP2 energy when \(A_1=0\) and is an estimate otherwise.

## Second derivation: a projected amplitude equation

This route uses no functional and no canonical occupied orbitals. The first-order equation is \((H_0-E_0)\Psi_1+V\Psi_0=E_1\Psi_0\). Project it onto the determinant with \(i\to a\) spin-up and \(j\to b\) spin-down. The right side vanishes by orthogonality, and \(V\) contributes \((ia|jb)=K^{ij}_{ab}\), without exchange because the spins differ.

For the \(H_0\) term, the virtual electrons contribute \((\varepsilon_a+\varepsilon_b)T^{ij}_{ab}\). Among occupied orbitals, rewrite

\[
f_{mn}a_m^\dagger a_n=f_{mn}\delta_{mn}-f_{mn}a_na_m^\dagger .
\]

The constants belong to \(E_0\). The remaining operator fills hole \(m\) and creates hole \(n\), with a minus sign. The determinant with holes \(i,j\) is thus reached from holes \(k,j\) with factor \(-f_{ik}\), and from \(i,k\) with \(-f_{kj}\). The result is \(R^{ij}=0\), with the same \(R^{ij}\) as before. The same-spin equations are \(R^{ij}-(R^{ij})^T=0\) and follow from it.

Now insert \(T^{ij}=Qt^{ij}Q^T\). There are fewer unknowns than equations, so in general \(R^{ij}\) cannot vanish entirely. Require it to vanish for excitations into the pair's own PNOs, which supplies as many equations as unknowns:

\[
(Q^{ij})^TR^{ij}Q^{ij}=0 .
\]

Each coupling term becomes \((Q^{ij})^TQ^{kj}t^{kj}(Q^{kj})^TQ^{ij}=S^{ij,kj}t^{kj}S^{kj,ij}\), and \(r^{ij}=0\) is recovered.

The correction follows from what remains. Let \(\rho=K+AT_P\), which is nonzero only outside the projected equations. Subtracting \(K+AT=0\) gives \(A\delta=-\rho\). The energy \(\langle\Psi_0|V|\Psi_1\rangle\) is \(\sum\langle\tilde T,K\rangle\), by the spin sum already used. With \(K=-AT\), the symmetry of \(A\), and \(\sum\langle\tilde T_P,\rho\rangle=0\), the missing energy is

\[
E_{\rm full}-E_{\rm PNO}=\sum\langle\tilde K,\delta\rangle=\sum\langle\tilde T,\rho\rangle=\sum\langle\tilde\delta,\rho\rangle=-\sum\langle\tilde\rho,A^{-1}\rho\rangle .
\]

Replacing \(A\) by \(A_0\) throughout, including in \(\rho\), turns \(T\) into \(T_0\) and \(t\) into \(t_0\); the missing energy is then \(\Delta E\). The correction therefore omits three effects of \(A_1\). The first is the term \(A_1T_P\) in \(\rho\), which neighbouring pairs send into directions absent from the PNO space of pair \(ij\). The second is the change of \(A_0T_P\) in \(\rho\) as \(t\) moves away from \(t_0\). The third is the coupling between pairs in \(A^{-1}\).

## What each derivation assumes

Both use a closed-shell reference, fixed orthonormal PNOs and one space per pair, \(Q^{ij}=Q^{ji}\). Without truncation \(QQ^T=1\), and both return canonical MP2.

The variational route needs a symmetric \(A\), which is enough to fix the projection space. If \(A\) is also positive, the stationary point is a minimum and \(E_{\rm PNO}\) bounds the full MP2 energy in the same basis from above. The projection route needs only the linear amplitude equation, but its test space is a choice. Taking the PNO space itself reproduces the stationary equations; with another choice the amplitudes are in general not stationary, so \(\sum\langle\tilde T,K\rangle\) no longer equals \(L\) and loses the bound, which only \(L\) itself keeps. Its error formula does borrow the symmetry of \(A\).

Neither route shows that \(E_{\rm PNO}+\Delta E\) is a bound. Scale \(A_1\) by \(\lambda\). At a stationary point only the explicit dependence on \(\lambda\) contributes to the first derivative, so

\[
E_{\rm full}-E_{\rm PNO}-\Delta E=\lambda\sum\left[\langle\tilde T_0,A_1T_0\rangle-\langle\tilde T_{0P},A_1T_{0P}\rangle\right]+O(\lambda^2),
\]

with \(T_{0P}=Qt_0Q^T\). The bracket has no definite sign by construction. If the highest occupied and lowest virtual energies approach each other, \(A\) approaches singularity and MP2 itself becomes unreliable.

## Ethane

Staggered ethane, at a chosen idealized geometry, has seven correlated Boys orbitals, one C–C and six C–H, and hence 28 unique pairs. The canonical MP2 correlation energy is −0.302065 hartree (−793.07 kJ/mol). Errors below are relative to this value, so basis-set error and correlation beyond MP2 are not included. The basis is far from converged: in cc-pVTZ the correlation energy is about −0.370 hartree, and dropping the coupling loses 7.1 millihartree, or 1.9%.

At threshold \(10^{-6}\) the amplitude matrices hold 11268 elements instead of \(28\times49^2=67228\), or 17%. For the most distant C–H pair, \(w=6.96\times10^{-6}\). The bounds \(w/4=1.74\times10^{-6}\) and \(w/2=3.48\times10^{-6}\) enclose the computed loss, \(2.67\times10^{-6}\).

Distance alone does not order the pairs. Take the pair energy as the \(ij\) and \(ji\) terms of \(\sum\langle\tilde T,K\rangle\) together, with all virtuals kept. C–H pairs on different carbons then have energies of −0.95 millihartree at 4.06 bohr between orbital centres and −1.07 millihartree at 4.67 bohr. In cc-pVTZ the order is the same, with −1.18 and −1.33 millihartree.

| Threshold | Mean PNOs | Raw error (µhartree) | \(\Delta E\) (µhartree) | Corrected error (µhartree) |
|---|---|---|---|---|
| \(10^{-5}\) | 11.4 | 4028 | −2959 | 1069 |
| \(10^{-6}\) | 19.7 | 702 | −369 | 333 |
| \(10^{-7}\) | 29.4 | 174 | −45 | 129 |
| \(10^{-8}\) | 40.1 | 21 | −3 | 18 |

At \(10^{-6}\) the corrected energy is \(-0.301363-0.000369=-0.301732\) hartree (−792.20 kJ/mol). The correction removes \(369/702=53\%\) of the error. This share falls from 73% at the loosest threshold to 14% at the tightest, so here the correction helps least where the spaces are largest. The shares depend on the basis: in cc-pVTZ they fall from 83% to 30% over the same thresholds, with 74% at \(10^{-6}\).

The first-order formula gives −87 µhartree for the energy still missing at \(10^{-6}\), and a numerical derivative confirms that slope. The actual amount at full coupling is −333 µhartree, so \(-333-(-87)=-246\) µhartree comes from higher orders in the off-diagonal Fock elements. At this threshold the first-order term is therefore a poor estimate of the remaining error. That error falls at each tightening of the threshold in the table. The numerical check also compares the projected residual with derivatives of the energy functional, evaluated independently from its spin components.

## Calculated quantities

```
C-C length 1.53 angstrom, C-H length 1.09 angstrom
basis functions 58, correlated occupied 7, virtual 49
unique pairs 28, full amplitudes 67228
RHF energy -79.234003 hartree
canonical MP2 correlation energy -0.30206484 hartree
  the same -793.07 kJ/mol
untruncated PNO-MP2 energy -0.30206484 hartree
semicanonical energy, full virtual space -0.29536283 hartree
Fock element, C-C diagonal -0.67432 hartree
Fock element, C-H diagonal -0.64228 hartree
Fock element, |C-C with C-H| 0.10090 hartree
Pairs of one C-H orbital with each orbital, threshold 1e-06:
kind, distance/bohr, MP2 pair energy/hartree, PNOs, discarded occ.
  self 0.000 -0.023000  18 3.151e-06
  C-H  2.302 -0.011548  23 1.903e-06
  C-H  2.302 -0.011548  23 1.903e-06
  C-C  2.335 -0.011048  24 3.937e-06
  C-H  4.064 -0.000951  15 6.511e-06
  C-H  4.064 -0.000951  15 6.511e-06
  C-H  4.671 -0.001075  16 6.961e-06
leading PNO occupations, C-H self pair: 7.06e-03 2.49e-03 2.07e-03 2.05e-03 2.16e-04
leading PNO occupations, most distant pair: 2.17e-04 1.75e-04 7.22e-05 6.93e-05 3.80e-05
most distant pair: amplitude loss 2.668e-06
  bounds 1.740e-06 and 3.481e-06
threshold, mean PNOs per pair, amplitudes, E_PNO/hartree, percent
  1e-05 11.43 3826 -0.29803668 98.666
  1e-06 19.71 11268 -0.30136327 99.768
  1e-07 29.39 24457 -0.30189070 99.942
  1e-08 40.11 45577 -0.30204392 99.993
threshold, raw error, correction, corrected error (microhartree)
  1e-05 4028.15 -2959.30 1068.85
  1e-06 701.57 -368.53 333.04
  1e-07 174.14 -44.72 129.42
  1e-08 20.92 -3.03 17.89
corrected energy at 1e-06: -0.30173180 hartree
  the same -792.20 kJ/mol
equally many canonical virtuals: -0.16652049 hartree
  percent of full MP2 correlation 55.13
slope of remaining error, formula -86.914 microhartree
slope of remaining error, numeric -86.914 microhartree
remaining error at full coupling -333.038 microhartree
```
